**Kerr coefficient of a silicon waveguide: area formula, losses and neglected effects**

The program evaluates gamma = 2π n2/(λ A_eff), where n2 is the nonlinear index, λ the vacuum wavelength and A_eff = P²/∫I² dA over the core, with P the guided power and I the plane-wave intensity for the local field. This area formula assumes that the Kerr index change depends on the local field only through |E|². Where a longitudinal field makes the local field elliptical, an isotropic instantaneous Kerr response is weaker, by up to a third. For n2 = 5e-18 m²/W, A_eff = 0.1 µm² and λ = 1550 nm it prints 202.7 1/(W m), and it asserts that a calculation in atomic units agrees. It asserts that a self-consistent nonlinear TE slab mode reproduces the effective height from the area formula (212.17 nm both ways), and that the weak-guidance height (299.17 nm) does not. A TM slab tests the first-order shift of the propagation constant in a case where the longitudinal field supplies 53.6 % of it. The closed formula for the Kerr phase with linear and two-photon loss is asserted against numerical integration; both give 0.1593 rad for 0.1 W over 1 cm. With rough material values and the intensity taken as P/A_eff at 0.1 W, a Drude estimate puts the free-carrier index change at 0.8 % of the Kerr change after a 1 ps pulse, but at about 8 times the Kerr change for a continuous wave. The program also asserts the crystal-orientation factor by explicit tensor contraction, and prints the warming that would equal the Kerr index change, the dispersion length and the Kerr response of the silica relative to that of the silicon.

## Verification by program

```python
"""Kerr coefficient of a silicon waveguide.

Result under test: gamma = d(beta)/dP = 2 pi n2 / (lambda A_eff), where
A_eff = P^2 / (integral of I^2 over the core).
beta: propagation constant; P: guided power; n2: nonlinear index;
I: intensity of a bulk plane wave with the same local electric field;
lambda: vacuum wavelength.  Slab calculations use micrometres.
The area formula assumes a Kerr index change set by |E|^2 alone.  Where the
local field is elliptical, an isotropic instantaneous response is weaker,
by up to a third.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# ---- given data and main result (SI) ----
wavelength = 1550e-9
n2 = 5e-18
area = 0.1e-12
omega = 2 * np.pi * const.c / wavelength
photon_energy = const.hbar * omega
gamma = 2 * np.pi * n2 / (wavelength * area)

# ---- the same coefficient computed wholly in atomic units ----
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
time_au = const.physical_constants["atomic unit of time"][0]
power_au = hartree / time_au
n2_au = n2 * power_au / bohr**2
gamma_au = (photon_energy / hartree) * const.alpha * n2_au / (area / bohr**2)
assert abs(gamma_au / (power_au * bohr) / gamma - 1) < 1e-7

# ---- TE slab: exact Maxwell mode, silicon core in silica (rough indices) ----
n_core, n_clad, thickness = 3.48, 1.44, 0.220
half = thickness / 2
k0 = 2 * np.pi / (wavelength * 1e6)


def te_mismatch(n_eff):
    h = k0 * np.sqrt(n_core**2 - n_eff**2)
    kappa = k0 * np.sqrt(n_eff**2 - n_clad**2)
    return kappa * np.cos(h * half) - h * np.sin(h * half)


n_te = brentq(te_mismatch, n_clad + 1e-9, n_core - 1e-9, xtol=1e-14)
h_te = k0 * np.sqrt(n_core**2 - n_te**2)
kappa_te = k0 * np.sqrt(n_te**2 - n_clad**2)
edge = np.cos(h_te * half)
f2_core = 2 * quad(lambda x: np.cos(h_te * x)**2, 0, half)[0]
f4_core = 2 * quad(lambda x: np.cos(h_te * x)**4, 0, half)[0]
f2_all = f2_core + edge**2 / kappa_te
f4_clad = edge**4 / (2 * kappa_te)
width_exact = (n_te / n_core)**2 * f2_all**2 / f4_core
width_weak = f2_all**2 / (f4_core + f4_clad)


def shoot(n_eff, peak_dn):
    """Integrate the nonlinear TE field from the slab centre to its edge."""
    def rhs(x, y):
        index = n_core + peak_dn * y[0]**2
        return [y[1], k0**2 * (n_eff**2 - index**2) * y[0], y[0]**2]
    sol = solve_ivp(rhs, (0, half), [1.0, 0.0, 0.0], method="DOP853",
                    rtol=1e-12, atol=1e-13)
    return sol.y[:, -1]


def nonlinear_mismatch(n_eff, peak_dn):
    field, slope, _ = shoot(n_eff, peak_dn)
    return slope + k0 * np.sqrt(n_eff**2 - n_clad**2) * field


peak_dn = 1e-4
n_kerr = brentq(nonlinear_mismatch, n_clad + 1e-9, n_core - 1e-9,
                args=(peak_dn,), xtol=1e-13)
field, _, half_norm = shoot(n_kerr, peak_dn)
kappa_kerr = k0 * np.sqrt(n_kerr**2 - n_clad**2)
norm = 2 * half_norm + field**2 / kappa_kerr
n2_power = n_kerr / n_core * peak_dn * norm     # n2 times power per width
width_from_definition = n2_power / (n_kerr - n_te)
assert abs(width_from_definition / width_exact - 1) < 1e-3  # finite power
assert abs(width_from_definition / width_weak - 1) > 0.1    # weak form fails

# ---- TM slab: mode shift by an index change, with longitudinal field ----


def tm_index(eps_core):
    def mismatch(n_eff):
        h = k0 * np.sqrt(eps_core - n_eff**2)
        kappa = k0 * np.sqrt(n_eff**2 - n_clad**2)
        return (h * np.sin(h * half)
                - eps_core / n_clad**2 * kappa * np.cos(h * half))
    return brentq(mismatch, n_clad + 1e-9, np.sqrt(eps_core) - 1e-9,
                  xtol=1e-14)


eps = n_core**2
n_tm = tm_index(eps)
h_tm = k0 * np.sqrt(eps - n_tm**2)
kappa_tm = k0 * np.sqrt(n_tm**2 - n_clad**2)
cos2 = 2 * quad(lambda x: np.cos(h_tm * x)**2, 0, half)[0]
sin2 = 2 * quad(lambda x: np.sin(h_tm * x)**2, 0, half)[0]
# impedance of free space set to one; magnetic field is cos(h x) in the core
power_tm = 0.5 * n_tm * (cos2 / eps
                         + np.cos(h_tm * half)**2 / kappa_tm / n_clad**2)
transverse = (n_tm / eps)**2 * cos2
longitudinal = (h_tm / (k0 * eps))**2 * sin2
slope_formula = (transverse + longitudinal) / (4 * power_tm)
step = 1e-4
slope_direct = (tm_index(eps + step) - tm_index(eps - step)) / (2 * step)
assert abs(slope_formula / slope_direct - 1) < 1e-5
long_share = longitudinal / (transverse + longitudinal)
assert long_share > 0.02

# ---- pulse example with linear loss and two-photon absorption ----
power, length = 0.1, 0.01
loss_db_cm = 2.0                 # rough typical
tpa = 5e-12                      # m/W, rough typical
loss = loss_db_cm * 100 * np.log(10) / 10
intensity = power / area
dn_kerr = n2 * intensity
phase_ideal = gamma * power * length
length_eff = (1 - np.exp(-loss * length)) / loss
phase_linear_loss = gamma * power * length_eff
phase_full = gamma * area / tpa * np.log(1 + tpa * power * length_eff / area)
run = solve_ivp(lambda z, y: [-loss * y[0] - tpa / area * y[0]**2,
                              gamma * y[0]],
                (0, length), [power, 0.0], rtol=1e-10, atol=1e-13)
assert abs(run.y[1, -1] / phase_full - 1) < 1e-7
gap_ev = 1.12                    # rough, room temperature
photon_ev = photon_energy / const.e
assert gap_ev / 2 < photon_ev < gap_ev

# ---- free carriers made by two-photon absorption (Drude estimate) ----
mass_e, mass_h = 0.26, 0.39      # rough conductivity masses, units of m_e
pulse, lifetime = 1e-12, 1e-9    # s; the lifetime is rough
pair_rate = tpa * intensity**2 / (2 * photon_energy)
density_pulse, density_cw = pair_rate * pulse, pair_rate * lifetime
drude = (const.e**2 / (2 * n_core * const.epsilon_0 * const.m_e * omega**2)
         * (1 / mass_e + 1 / mass_h))
ratio_pulse = drude * density_pulse / dn_kerr
ratio_cw = drude * density_cw / dn_kerr
assert ratio_pulse < 0.05 and ratio_cw > 1
carrier_cross_section = 1.5e-21  # m^2, rough
carrier_loss_cw = carrier_cross_section * density_cw * length

# ---- other neglected effects, rough material values ----
thermo_optic = 2e-4              # 1/K
warming = dn_kerr / thermo_optic
gvd = 1e-24                      # s^2/m, magnitude
dispersion_length = pulse**2 / gvd
n2_silica = 3e-20
clad_share = n2_silica * n_clad**2 * f4_clad / (n2 * n_core**2 * f4_core)
rho = 1.3                        # 3 chi_xxyy / chi_xxxx
direction = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
orientation = 0.0
for idx in itertools.product(range(3), repeat=4):
    counts = sorted(idx.count(a) for a in range(3))
    chi = 1.0 if counts == [0, 0, 4] else (
        rho / 3 if counts == [0, 2, 2] else 0.0)
    orientation += chi * np.prod(direction[list(idx)])
assert abs(orientation - (1 + rho) / 2) < 1e-12

# ---- printed numbers ----
print(f"wavelength = {wavelength*1e9:.0f} nm")
print(f"photon energy = {photon_ev:.3f} eV")
print(f"nonlinear index n2 = {n2:.1e} m^2/W")
print(f"effective area = {area*1e12:.2f} um^2")
print(f"vacuum wavenumber = {omega/const.c:.4e} 1/m")
print(f"GAMMA = {gamma:.1f} 1/(W m)")
print(f"GAMMA converted = {gamma*1e-10:.3e} 1/(W angstrom)")
print("-- slab check --")
print(f"core, cladding index (rough) = {n_core}, {n_clad}")
print(f"slab thickness = {thickness*1e3:.0f} nm")
print(f"TE effective index = {n_te:.4f}")
print(f"(n/n_eff)^2 = {(n_core/n_te)**2:.3f}")
print(f"peak index change in nonlinear mode = {peak_dn:.0e}")
print(f"effective height, nonlinear mode = {width_from_definition*1e3:.2f} nm")
print(f"effective height, formula = {width_exact*1e3:.2f} nm")
print(f"effective height, weak guidance = {width_weak*1e3:.2f} nm")
print(f"weak guidance / formula = {width_weak/width_exact:.3f}")
print(f"given area / slab effective height = {area*1e12/width_exact*1e3:.0f} nm")
print(f"TM effective index = {n_tm:.4f}")
print(f"TM d(n_eff)/d(n^2), direct = {slope_direct:.6f}")
print(f"TM d(n_eff)/d(n^2), formula = {slope_formula:.6f}")
print(f"TM longitudinal share of shift = {100*long_share:.1f} %")
print("-- pulse example --")
print(f"peak power = {power:.2f} W")
print(f"length = {length*100:.1f} cm")
print(f"pulse duration = {pulse*1e12:.1f} ps")
print(f"intensity P/A_eff = {intensity:.2e} W/m^2")
print(f"Kerr index change n2 P/A_eff = {dn_kerr:.2e}")
print(f"lossless phase = {phase_ideal:.4f} rad")
print(f"lossless power for phase pi = {np.pi/(gamma*length):.2f} W")
print("-- neglected effects, rough inputs --")
print(f"linear loss = {loss_db_cm:.1f} dB/cm = {loss:.2f} 1/m")
print(f"effective length = {length_eff*100:.3f} cm")
print(f"phase with linear loss = {phase_linear_loss:.4f} rad")
print(f"two-photon coefficient = {tpa:.1e} m/W")
print(f"silicon gap = {gap_ev:.2f} eV")
print(f"phase with both losses, formula = {phase_full:.4f} rad")
print(f"phase with both losses, integrated = {run.y[1,-1]:.4f} rad")
print(f"carrier masses e, h = {mass_e}, {mass_h} m_e")
print(f"carrier density after pulse = {density_pulse*1e-6:.2e} cm^-3")
print(f"carrier/Kerr index ratio, pulse = {ratio_pulse:.4f}")
print(f"carrier lifetime = {lifetime*1e9:.1f} ns")
print(f"carrier density, continuous = {density_cw*1e-6:.2e} cm^-3")
print(f"carrier/Kerr index ratio, continuous = {ratio_cw:.2f}")
print(f"carrier cross-section = {carrier_cross_section*1e4:.1e} cm^2")
print(f"carrier loss exponent, continuous, input density held = {carrier_loss_cw:.3f}")
print(f"thermo-optic coefficient = {thermo_optic:.0e} 1/K")
print(f"warming that equals Kerr index = {warming:.3f} K")
print(f"dispersion magnitude = {gvd*1e24:.1f} ps^2/m")
print(f"dispersion length = {dispersion_length:.2f} m")
print(f"silica n2 = {n2_silica:.0e} m^2/W")
print(f"silica/silicon Kerr share, slab = {clad_share:.1e}")
print(f"anisotropy 3 chi_xxyy/chi_xxxx = {rho:.1f}")
print(f"Kerr response [110]/[100] = {orientation:.3f}")
print("OK")
```

Running it gives:

```
wavelength = 1550 nm
photon energy = 0.800 eV
nonlinear index n2 = 5.0e-18 m^2/W
effective area = 0.10 um^2
vacuum wavenumber = 4.0537e+06 1/m
GAMMA = 202.7 1/(W m)
GAMMA converted = 2.027e-08 1/(W angstrom)
-- slab check --
core, cladding index (rough) = 3.48, 1.44
slab thickness = 220 nm
TE effective index = 2.8514
(n/n_eff)^2 = 1.490
peak index change in nonlinear mode = 1e-04
effective height, nonlinear mode = 212.17 nm
effective height, formula = 212.17 nm
effective height, weak guidance = 299.17 nm
weak guidance / formula = 1.410
given area / slab effective height = 471 nm
TM effective index = 2.0527
TM d(n_eff)/d(n^2), direct = 0.107081
TM d(n_eff)/d(n^2), formula = 0.107081
TM longitudinal share of shift = 53.6 %
-- pulse example --
peak power = 0.10 W
length = 1.0 cm
pulse duration = 1.0 ps
intensity P/A_eff = 1.00e+12 W/m^2
Kerr index change n2 P/A_eff = 5.00e-06
lossless phase = 0.2027 rad
lossless power for phase pi = 1.55 W
-- neglected effects, rough inputs --
linear loss = 2.0 dB/cm = 46.05 1/m
effective length = 0.801 cm
phase with linear loss = 0.1624 rad
two-photon coefficient = 5.0e-12 m/W
silicon gap = 1.12 eV
phase with both losses, formula = 0.1593 rad
phase with both losses, integrated = 0.1593 rad
carrier masses e, h = 0.26, 0.39 m_e
carrier density after pulse = 1.95e+13 cm^-3
carrier/Kerr index ratio, pulse = 0.0077
carrier lifetime = 1.0 ns
carrier density, continuous = 1.95e+16 cm^-3
carrier/Kerr index ratio, continuous = 7.74
carrier cross-section = 1.5e-17 cm^2
carrier loss exponent, continuous, input density held = 0.293
thermo-optic coefficient = 2e-04 1/K
warming that equals Kerr index = 0.025 K
dispersion magnitude = 1.0 ps^2/m
dispersion length = 1.00 m
silica n2 = 3e-20 m^2/W
silica/silicon Kerr share, slab = 5.8e-05
anisotropy 3 chi_xxyy/chi_xxxx = 1.3
Kerr response [110]/[100] = 1.150
OK
```
